Surface-stress response to charge and electrode-potential response to strain

A model metal film carrying a positive charge of 0.003 elementary charges per Å² (4.8 µC/cm²) is stretched in its plane at fixed thickness. If the charge on the stretched piece is kept, its potential changes at a rate of −0.783 V per unit area strain. If charge is added during the stretch so that the charge per actual area stays the same, the rate is −0.047 V. The surface stress changes with charge at −0.784 V, in agreement with the first rate and not with the second. The theorem below shows why, and gives the difference between the two rates.

**Definitions and assumptions**

Take a fixed piece of electrode surface, of area A₀ in a chosen reference state. An elastic stretch, equal in all in-plane directions, changes its area to

A = (1 + e)A₀.

Thus e is the area strain, and de = dA/A₀. Let Q be the charge supplied to this piece through the external lead. Two charge densities must be distinguished:

q = Q/A₀,  σ = Q/A,  q = (1 + e)σ.

The first refers to the material, the second to the current area. They coincide at e = 0, but their changes under strain do not.

The potential E is that of the electrode relative to a fixed, unstrained reference in the solution. Another choice of reference adds a constant to E and alters no derivative used here.

The assumptions are as follows.

(a) The electrode is polarisable: no charge crosses the interface, so Q is a variable under control.

(b) Temperature, pressure and the chemical potentials of the species in the solution are constant.

(c) The strain is elastic: the same surface atoms are present before and after.

(d) Changes are reversible, and the free energy is twice continuously differentiable in e and q.

Let ψ(e, q) be the excess free energy per reference area. It is what remains after the free energies of the neutral, equally strained bulk metal and of the bulk solution are subtracted, with the exchange terms for the reservoirs of assumption (b) included. The surface stress is the force conjugate to area strain,

f = (∂ψ/∂e)_q.

A positive f opposes stretching. The subtracted bulk elastic energy depends on e but not on q, so the subtraction can shift f but cannot change (∂f/∂q)_e.

**Lemma 1: relaxation does not spoil the work equation**

When e or q changes, atoms move normal to the surface, electrons redistribute and solvent rearranges. Collect these internal variables in x, and let Φ(e, q, x) be the free energy before they relax. At equilibrium x takes the value x*(e, q) at which Φ_x = 0, where subscripts on Φ denote partial derivatives. Then ψ(e, q) = Φ(e, q, x*), and the chain rule gives

(∂ψ/∂e)_q = Φ_e + Φ_x (∂x*/∂e)_q = Φ_e,

(∂ψ/∂q)_e = Φ_q + Φ_x (∂x*/∂q)_e = Φ_q.

The relaxation terms vanish because Φ_x = 0. They do not vanish from the second derivatives. Differentiating the condition Φ_x = 0 with respect to q gives

Φ_xq + Φ_xx (∂x*/∂q)_e = 0,

so that, for a stable equilibrium with invertible Φ_xx,

(∂Φ_e/∂q)_e = Φ_eq − Φ_ex Φ_xx⁻¹ Φ_xq.

Exchanging e and q gives the same expression, since Φ_xx is symmetric. Relaxation therefore changes the size of both responses by the same amount. ∎

**Theorem**

Under assumptions (a) to (d),

(∂f/∂q)_e = (∂E/∂e)_q ≡ s.

Proof. Bringing a charge dQ to the electrode from the reference at fixed strain takes the reversible work E dQ = A₀E dq. Stretching the surface at fixed charge takes the excess work A₀f de. Dividing by A₀,

dψ = f de + E dq.

Hence f = (∂ψ/∂e)_q and E = (∂ψ/∂q)_e. Differentiate the first with respect to q and the second with respect to e:

(∂f/∂q)_e = ∂²ψ/∂q∂e,  (∂E/∂e)_q = ∂²ψ/∂e∂q.

By (d) the order of differentiation does not matter, and the two are equal. ∎

Both sides are in volts: energy per area divided by charge per area on the left, potential per dimensionless strain on the right. Small strain was not assumed. The relation holds at finite e because q, f and ψ all refer to A₀.

A negative s has two readings. Adding positive charge lowers f, so the face tends to expand relative to its state before charging. Stretching the isolated electrode lowers its potential.

**Corollary 1: fixed charge per actual area**

Regard E as a function of e and q, and put q = (1 + e)σ. At fixed σ, dq/de = σ. With the capacitance per reference area C = (∂q/∂E)_e, the chain rule gives

(∂E/∂e)_σ = (∂E/∂e)_q + (∂E/∂q)_e σ = s + σ/C.

On the stress side, dq = (1 + e)dσ at fixed e, hence

(∂f/∂σ)_e = (1 + e)s.

Subtracting,

(∂E/∂e)_σ − (∂f/∂σ)_e = σ/C − e s.

At e = 0 the difference is σ/C. For finite C, the equality between responses written with σ then holds at zero charge and fails elsewhere. If the theorem is put in words as a derivative at constant charge density, this must mean constant charge on the same material.

For the film of the opening paragraph, C = 0.004075 e₀/(V Å²), where e₀ is the elementary charge, so σ/C = 0.003/0.004075 V = 0.736 V. The corollary predicts −0.783 + 0.736 = −0.047 V, the rate found by straining the model at constant σ.

**Corollary 2: fixed potential**

From the definitions of s and C,

dE = s de + dq/C.

If a potentiostat holds E, then dE = 0 and

(∂q/∂e)_E = −C s.

At fixed strain, by contrast,

(∂f/∂E)_e = (∂f/∂q)_e (∂q/∂E)_e = C s.

The same pair follows from the potential ω = ψ − Eq, for which dω = f de + E dq − E dq − q dE = f de − q dE. Its mixed derivatives give (∂f/∂E)_e = −(∂q/∂e)_E. One coefficient s thus governs three measurements: the voltage of a strained electrode at open circuit, the charge drawn at fixed potential, and the stress change when the potential is stepped.

In the film, holding E at its working value while e is varied gives (∂q/∂e)_E = 0.00319 e₀/Å². The product −C s is 0.004075 × 0.783 = 0.00319 e₀/Å².

**A limiting case: a layer without elastic memory**

Suppose that the energy per actual area depends on σ alone, as for a fluid layer that is replenished from a reservoir when the area grows. Then

ψ = (1 + e)u(σ),  σ = q/(1 + e).

Since (∂σ/∂e)_q = −σ/(1 + e) and (∂σ/∂q)_e = 1/(1 + e),

f = u + (1 + e)u′·[−σ/(1 + e)] = u − σu′,

E = (1 + e)u′/(1 + e) = u′.

The two responses follow separately:

(∂f/∂q)_e = (u′ − u′ − σu″)/(1 + e) = −σu″/(1 + e),

(∂E/∂e)_q = u″·[−σ/(1 + e)] = −σu″/(1 + e).

Here 1/C = (∂E/∂q)_e = u″/(1 + e), so s = −σ/C. Stretching merely dilutes the charge. By Corollary 1, (∂E/∂e)_σ is then zero. In a solid, this quantity measures what straining the material does beyond dilution.

The same algebra covers plastic stretching that adds new surface in an unchanged elastic state: at fixed Q the potential then changes at the rate −σ/C per unit relative increase of area. Assumption (c) is therefore essential, for plastic and elastic strain give different voltages.

**Lemma 2: stress and potential in a microscopic model**

The theorem can be examined in a model where f is obtained as a mechanical stress and E from electron energies. Consider a metal slab with a uniform positive background (jellium). A dielectric layer and a plane of counter-ions face each side. The electrons are described by Kohn–Sham theory at zero temperature, with local exchange and Wigner correlation. Atomic units are used in this section, and all heights are held fixed during strain.

Electrons move freely in the plane and occupy subbands i, with nᵢ electrons per actual area. Including spin, the density of states of each subband is 1/π. Filling it to a height w above its bottom gives nᵢ = w/π and the in-plane energy w²/(2π) = πnᵢ²/2. With a = 1 + e, the slab energy per reference area is

U = a[Σπnᵢ²/2 + Σnᵢtᵢ + u_es + ∫e_xc dz].

Here tᵢ is the kinetic energy of normal motion, u_es the electrostatic energy per actual area and e_xc the exchange–correlation energy per volume.

By the argument of Lemma 1, the derivative may be taken with the orbitals and the numbers Nᵢ = anᵢ frozen. The orbitals are stationary, and transfers between occupied subbands cost nothing to first order because these share one Fermi level. The terms are then:

- In-plane motion: aπnᵢ²/2 = πNᵢ²/(2a), with derivative −πNᵢ²/(2a²) = −πnᵢ²/2.
- Normal motion: anᵢtᵢ = Nᵢtᵢ, with derivative zero.
- Electrostatics: every charge density scales as 1/a, so u_es scales as 1/a² and a·u_es as 1/a. The derivative is −u_es.
- Exchange and correlation: the electron density n scales as 1/a, so dn/da = −n/a. With v_xc = de_xc/dn, the derivative of a·e_xc is e_xc − n v_xc.

The slab tension is therefore

T = dU/da = −Σπnᵢ²/2 − u_es + ∫(e_xc − n v_xc)dz.

Each face has f = T/2, apart from a bulk part that does not depend on q.

For the potential, add a charge dq to each face. This removes 2dq electrons at the Fermi level μ and places a charge −2dq on the ion planes, where the potential is φ_ion. Thus dU = −2μ dq − 2φ_ion dq. Setting this equal to 2E dq gives

E = −μ − φ_ion. ∎

In this form E is measured from the ion plane. The stress integral and the Fermi level are different quantities, and neither formula uses the equality to be examined.

**The worked example**

The background density is 0.06 electrons/Å³ and the slab is 15 Å thick. Outside each metal edge the permittivity is 1 up to 1.5 Å and 10 beyond; the ion plane lies at 4 Å. Derivatives are central differences with steps of 0.002 in e and 0.0005 e₀/Å² in q. At fixed height they give:

- e = 0, q = 0: (∂f/∂q)_e = 0.0314 V, (∂E/∂e)_q = 0.0319 V.
- e = 0, q = 0.003 e₀/Å²: −0.7835 V and −0.7832 V.
- e = 0, q = −0.002 e₀/Å²: 0.5233 V and 0.5238 V.
- e = 0.03, q = 0.003 e₀/Å²: −0.8547 V and −0.8544 V.

The members of each pair differ by about 0.5 mV or less. The last pair illustrates the finite-strain statement.

The two formulas of Lemma 2 were also compared with slopes of the total energy at the working charge q = 0.003 e₀/Å². The stress integral gives −0.316967 eV/Å² per face and the energy slope −0.316969 eV/Å². For the potential the values are 4.148 V and 4.149 V. The tension contains the bulk part, so it is not the surface stress of a metal; its derivative with respect to q is what enters s.

At e = 0, s is negative at q = 0.003 e₀/Å² and positive at q = −0.002 e₀/Å². In these two states the dilution term −σ/C is opposite in sign to σ, and at the working charge it supplies −0.736 V of the −0.783 V.

Now let the potential rise by 0.1 V at fixed strain. Corollary 2 gives, to first order,

Δf = C s ΔE = 0.004075 × (−0.7835) × 0.1 = −3.19 × 10⁻⁴ eV/Å²,

or −0.0051 N/m. The full change is somewhat larger in magnitude, because s becomes more negative as the charge rises. Conversely, an area strain of 10⁻⁴ at open circuit changes the potential by −0.783 × 10⁻⁴ V, or −78 µV.

**Remark 1: normal contraction and film thickness**

A film with free faces becomes thinner when stretched. For an isotropic solid with Poisson ratio ν and no normal stress, the normal strain is −ν/(1 − ν) times the sum of the two in-plane strains. This sum is e to first order, so ν = 1/3 gives −e/2.

If the thickness follows this rule, f is the generalised force along the combined path, f = dψ/de, and the proof of the theorem is unchanged. At the working charge the two sides are −0.2639 V and −0.2635 V. The equality survives, but the coefficient is much smaller in magnitude than at fixed height. Its size is less certain than the agreement of the two sides: the contraction moves each face by less than a tenth of a grid cell, and the contracting coefficients carry a grid error of about 0.04 V.

At zero charge, contraction changes s from 0.03 V to 0.71 V. Suppose that the neutral potential of this slab depended on density alone. At fixed height the relative density change is −e; with contraction it is −e + e/2 = −e/2. The coefficient would then halve, to 0.016 V. It does not, so the thickness of this slab matters in itself.

To size that dependence, write the neutral potential as E₀(ln n₊, ln d), with n₊ the background density and d the thickness. Let E_n and E_d be its two derivatives. Then

fixed height: −E_n = 0.032 V,

with contraction: −E_n/2 − E_d/2 = 0.7065 V.

Hence E_d = 0.032 − 2 × 0.7065 = −1.38 V. Allowing for the grid error, a 1% increase in thickness at equal density lowers the neutral potential by roughly 13 to 14 mV. The discreteness of the subbands in a thin slab is a likely cause, but this is a conjecture: the calculation does not isolate it. A slab 20.2 Å thick gives −0.04 V at fixed height and zero charge, where the 15 Å slab gives 0.03 V. This similarity does not show that size effects are small. New subbands begin to fill at thickness intervals of about π/k_F = 2.6 Å, with k_F = (3π²n₊)^(1/3), and the two slabs differ by two such intervals, so they are at similar stages of filling. At other thicknesses the coefficient can differ by more than a volt. It jumps where a new subband begins to fill, and exactly there this zero-temperature model does not satisfy assumption (d). Halving the grid spacing changes the fixed-height value of the 15 Å slab by only about 3 mV. The coefficients thus belong to this slab and are not predictions for a thick film.

**Remark 2: the diffuse part of the solution**

The ion plane omits the extended ionic cloud. In the mean-field description of a 1:1 salt, with number density n₀ of each ion and permittivity ε, the potential φ obeys

εφ″ = 2n₀e₀ sinh(e₀φ/kT).

Multiply by φ′ and integrate from the bulk solution, where φ and φ′ vanish:

εφ′²/2 = 2n₀kT[cosh(e₀φ/kT) − 1] = 4n₀kT sinh²(e₀φ/2kT).

At the inner edge of the cloud σ = −εφ′, so

σ = σ₀ sinh(e₀φ/2kT),  σ₀ = √(8εkTn₀).

This is a fluid layer in series with the rest, and its potential adds to E. Its contribution to s at e = 0 is −σ dφ/dσ:

s_d = −(2kT/e₀) σ/√(σ₀² + σ²).

For small σ it is proportional to the charge; for large positive σ it tends to −2kT/e₀. With 0.1 mol/L of salt, 298 K and a relative permittivity of 78, it is −0.041 V at the working charge, about 5% of the fixed-height coefficient.

**Remark 3: how polarisable the electrode must be**

Let a leakage resistance R, for unit area, connect the electrode to its steady potential, and let δE be the departure from that potential. The leak obeys dq/dt = −δE/R. Inserting this in dE = s de + dq/C gives

d(δE)/dt = s de/dt − δE/(RC).

For a strain of amplitude e₁ and angular frequency w, take both quantities proportional to exp(iwt). Then

δE = s e₁ iwRC/(1 + iwRC).

The amplitude is |s|e₁ wRC/√(1 + (wRC)²), and the signal leads s e by the angle arctan[1/(wRC)]. For wRC ≫ 1 the open-circuit result is recovered. For wRC ≪ 1 leakage restores the potential during each cycle, and the signal disappears.

With C = 6.53 µF/cm², a rough R of 10⁵ Ω cm² and 20 Hz, wRC is about 82. The amplitude loss is 7 × 10⁻⁵ of the ideal signal and the phase lead 0.7°. The strain must also be slow enough for the ions to follow, which this equation does not describe.

**Remark 4: comparison with real films**

The background density is roughly that of the conduction electrons in a monovalent noble metal, but a slab of 15 Å corresponds to only a few atomic layers. The capacitance of 6.5 µF/cm² is low; a few tens of µF/cm² is a rough typical value. For clean noble-metal surfaces with weak adsorption, s near zero charge is typically negative and roughly one or two volts in magnitude. The model's small positive value does not reproduce this. It lacks the atomic lattice and the d electrons, and it retains the thickness effect of Remark 1.

Real films also break the fixed-height assumption. In this slab, contraction reduces the stress change for the 0.1 V step to 0.004075 × (−0.264) × 0.1 = −1.1 × 10⁻⁴ eV/Å², and the open-circuit signal to −26 µV. This reduction should not be carried over to thicker films. At zero charge the thickness term −E_d/2 of Remark 1 alone contributes about +0.7 V, more than the whole change from −0.78 V to −0.26 V at the working charge.

At the working charge the potential lies 0.70 V above its value at zero charge. In the part of the dielectric layer where few electrons remain, just inside the ion plane, the field is 5.4 MV/cm, so a linear, uniform dielectric is a strong simplification. The electron density beyond the ion plane amounts to 0.06% of q, which makes that leakage of charge in the model's ground state small; it says nothing about the rates of electrode reactions. Such reactions, if they pass appreciable charge during a strain cycle, invalidate assumption (a). The values used here, with their units, are collected in the numerical output.

Numbers as computed

```
Input background density: 0.06 electrons/A^3
Input slab thickness: 15 A
Input dielectric start outside metal edge: 1.5 A
Input ion plane outside metal edge: 4 A
Input hard wall outside metal edge: 7 A
Input compact-layer relative permittivity: 10 (none)
Input grid spacing: 0.1 A
Strain step: 0.002 (none)
Charge step: 0.0005 e/A^2
Working charge q: 0.003 e/A^2
Working charge q, converted: 4.807 uC/cm^2
Potential E at zero charge: 3.451 V
Potential E at working charge: 4.148 V
Potential shift from zero charge: 0.6979 V
df/dq at e=0, q=0 e/A^2: 0.031416 V
dE/de at e=0, q=0 e/A^2: 0.031861 V
df/dq at e=0, q=0.003 e/A^2: -0.78354 V
dE/de at e=0, q=0.003 e/A^2: -0.78317 V
df/dq at e=0, q=-0.002 e/A^2: 0.5233 V
dE/de at e=0, q=-0.002 e/A^2: 0.5238 V
df/dq at e=0.03, q=0.003 e/A^2: -0.85473 V
dE/de at e=0.03, q=0.003 e/A^2: -0.85438 V
Slab tension per face, stress integral: -0.316967 eV/A^2
Slab tension per face, energy slope: -0.316969 eV/A^2
Potential from energy slope: 4.1488 V
Capacitance C at working charge: 0.004075 e/(V A^2)
Capacitance C, converted: 6.528 uF/cm^2
dE/de at fixed charge per actual area: -0.04688 V
Correction q/C: 0.7362 V
dq/de at fixed potential: 0.003191 e/A^2
-C times coupling: 0.003191 e/A^2
Potential step: 0.1 V
Stress change for this step (linear): -0.0003193 eV/A^2
Stress change, converted: -0.005115 N/m
Small area strain: 0.0001 (none)
Open-circuit signal: -7.832e-05 V
Poisson ratio for normal contraction: 0.3333 (none)
Contracting slab, stress side: -0.26393 V
Contracting slab, potential side: -0.26353 V
Contracting slab, coupling at zero charge: 0.7065 V
Thicker slab thickness: 20.2 A
Thicker slab, coupling at zero charge: -0.03914 V
Half grid spacing, coupling at zero charge: 0.02908 V
Temperature for diffuse layer: 298 K
Salt concentration (1:1): 0.1 mol/L
Water relative permittivity (rough): 78 (none)
Diffuse-layer addition to coupling: -0.0407 V
Leakage resistance (rough): 1e+05 ohm cm^2
Strain frequency: 20 Hz
Signal lost to leakage: 7.428e-05 (fraction)
Phase lead from leakage: 0.6984 deg
Field in compact layer: 5.429 MV/cm
Electron tail beyond ion plane / q: 0.0005885 (fraction)
```
